# Resistance of a planar contact fed equally from both edges: a numerical check

```python
"""
Planar contact fed equally from both edges.
Result under test:
    R2 = (Rs*LT/(2*W)) * coth(L/(2*LT)) = R1(L/2)/2,
    R1(L) = (Rs*LT/W) * coth(L/LT),   LT = sqrt(rho_c/Rs)
R2: edge voltage / total current, half of the current entering at each edge
R1: the same ratio for a contact fed from one edge only
Rs: sheet resistance under the contact, rho_c: specific contact resistance
L: contact length along the current, W: contact width, LT: transfer length
The independent side is a Kirchhoff resistor ladder, a two-dimensional
conduction solver and a nonlinear boundary-value solver. SI units inside.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, solve_bvp
from scipy.sparse.linalg import spsolve

RHO_C = 1e-12        # ohm m^2  (1e-8 ohm cm^2)
RS = 100.0           # ohm per square
L = 200e-9           # m
W = 1e-6             # m
I_TOTAL = 1e-3       # A
DEPTH = 50e-9        # m, conducting silicon below the silicide
R_SILICIDE = 10.0    # ohm per square
TEMPERATURE = 300.0  # K
RS_RISE = 0.10       # assumed relative rise of Rs in warm operation

LT = np.sqrt(RHO_C / RS)
R_UNIT = RS * LT / W


def one_edge(length):
    return R_UNIT / np.tanh(length / LT)


def two_edge(length):
    return 0.5 * R_UNIT / np.tanh(length / (2 * LT))


def end_resistance(length):
    return R_UNIT / np.sinh(length / LT)


def ladder(length, i_left, i_right, metal_sheet=0.0, n=2000):
    """Sheet node voltages; the metal is grounded everywhere, or only at
    its centre when it has a sheet resistance of its own."""
    h = length / n
    m = n + 1
    diagonal = np.full(m, 2.0)
    diagonal[[0, -1]] = 1.0
    chain = sparse.diags([-np.ones(n), diagonal, -np.ones(n)], [-1, 0, 1])
    leak = np.full(m, h * W / RHO_C)
    leak[[0, -1]] *= 0.5
    leak = sparse.diags(leak)
    matrix = chain * (W / (RS * h)) + leak
    source = np.zeros(m)
    source[0] = i_left
    source[-1] = i_right
    if metal_sheet > 0:
        metal = chain * (W / (metal_sheet * h)) + leak
        matrix = sparse.bmat([[matrix, -leak], [-leak, metal]])
        keep = np.delete(np.arange(2 * m), m + n // 2)
        matrix = matrix.tocsr()[keep][:, keep]
        source = np.concatenate([source, np.zeros(m)])[keep]
    return spsolve(matrix.tocsc(), source)[:m]


def conduction_2d(depth, layers, half=False):
    """Edge resistance from a layer of finite depth with the same Rs.
    Feed regions of three depths are added and their sheet resistance is
    subtracted. half=True: only the left half, insulated at the middle."""
    h = depth / layers
    feed = 3 * layers
    covered = int(round((L / 2 if half else L) / h))
    columns = feed + covered + (0 if half else feed)
    sigma = 1 / (RS * depth)
    index = np.arange(columns * layers).reshape(columns, layers)
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.full(a.size, sigma * W)
    size = columns * layers
    off = sparse.coo_matrix((g, (a, b)), shape=(size, size))
    off = (off + off.T).tocsr()
    diagonal = np.asarray(off.sum(axis=1)).ravel()
    top = index[feed:feed + covered, 0]
    diagonal[top] += h * W / (RHO_C + h / (2 * sigma))
    source = np.zeros(size)
    source[index[0]] += 0.5 / layers
    if not half:
        source[index[-1]] += 0.5 / layers
    v = spsolve((sparse.diags(diagonal) - off).tocsc(), source)
    face = v[index[0]].mean() + 0.5 * RS * (h / 2) / W
    return face - 0.5 * RS * feed * h / W


def diode_edge(polarity, length, j_left, j_right):
    """Left-edge voltage in units of kT/q for an ideal diode interface;
    length in units of LT, currents in units of (kT/q)/R_UNIT."""
    def slope(x, y):
        return np.vstack([-y[1], -polarity * np.expm1(polarity * y[0])])

    def ends(left, right):
        return np.array([left[1] - j_left, right[1] + j_right])

    x = np.linspace(0, length, 60)
    guess = np.vstack([np.full(60, 0.5 * (j_left + j_right)),
                       np.linspace(j_left, -j_right, 60)])
    solution = solve_bvp(slope, ends, x, guess, tol=1e-8, max_nodes=20000)
    assert solution.success
    return solution.y[0, 0]


# Main result, one-edge results and ratio, for short to long contacts
for ratio in (0.3, 1.0, 2.0, 6.0):
    length = ratio * LT
    both = ladder(length, 0.5, 0.5)
    single = ladder(length, 1.0, 0.0)
    half_contact = ladder(length / 2, 1.0, 0.0)[0]
    assert np.isclose(both[0], two_edge(length), rtol=1e-5)
    assert np.isclose(half_contact / 2, two_edge(length), rtol=1e-5)
    assert np.isclose(single[0], one_edge(length), rtol=1e-5)
    assert np.isclose(single[-1], end_resistance(length), rtol=1e-5)
    assert np.isclose((single[0] + single[-1]) / 2, two_edge(length),
                      rtol=1e-5)
    assert np.isclose(both[0] / single[0],
                      1 / (1 + np.tanh(ratio / 2)**2), rtol=1e-5)

# Voltage profile over the whole contact
position = np.linspace(0, L, 2001)
profile = (I_TOTAL * R_UNIT / 2 * np.cosh((position - L / 2) / LT)
           / np.sinh(L / (2 * LT)))
v_ladder = ladder(L, I_TOTAL / 2, I_TOTAL / 2)
assert np.allclose(v_ladder, profile, rtol=1e-5)

# Short-contact sheet terms 1/12 and 1/3, and the long-contact limit
short = 0.2 * LT
interface = RHO_C / (W * short)
sheet = RS * short / W
term_two = (ladder(short, 0.5, 0.5)[0] - interface) / sheet
term_one = (ladder(short, 1.0, 0.0)[0] - interface) / sheet
assert abs(term_two * 12 - 1) < 2e-3   # next series term is 7e-4
assert abs(term_one * 3 - 1) < 5e-3    # next series term is 3e-3
assert np.isclose(ladder(12 * LT, 0.5, 0.5)[0], R_UNIT / 2, rtol=1e-4)

# Unequal feed: zero-current plane and dissipation
share = 0.6
tanh_half = np.tanh(L / (2 * LT))
null_plane = L / 2 + LT * np.arctanh((2 * share - 1) * tanh_half)
loss = two_edge(L) + 2 * (share - 0.5)**2 * R_UNIT * tanh_half
v_uneven = ladder(L, share, 1 - share)
flow = -np.diff(v_uneven)
middle = (position[1:] + position[:-1]) / 2
null_ladder = np.interp(0.0, -flow, middle)
loss_ladder = share * v_uneven[0] + (1 - share) * v_uneven[-1]
assert abs(null_ladder - null_plane) < 1e-3 * L
assert np.isclose(loss_ladder, loss, rtol=1e-5)
assert loss_ladder > two_edge(L)

# Finite depth: mirror argument, grid convergence and thin-layer limit
r_2d = conduction_2d(DEPTH, 50)
r_2d_coarse = conduction_2d(DEPTH, 25)
r_2d_half = conduction_2d(DEPTH, 25, half=True)
r_2d_thin = conduction_2d(DEPTH / 10, 10)
assert np.isclose(r_2d_half, r_2d_coarse, rtol=1e-7)
assert np.isclose(r_2d, r_2d_coarse, rtol=2e-3)
assert np.isclose(r_2d_thin, two_edge(L), rtol=5e-3)
assert r_2d > two_edge(L)

# Silicide resistance: full ladder against first-order dissipation
r_metal = ladder(L, 0.5, 0.5, metal_sheet=R_SILICIDE)[0]
metal_shift = r_metal - two_edge(L)


def metal_loss(x):
    carried = 0.5 * (1 - np.sinh((L / 2 - x * LT) / LT)
                     / np.sinh(L / (2 * LT)))
    return carried**2


metal_first = 2 * R_SILICIDE * LT / W * quad(metal_loss, 0, L / (2 * LT))[0]
assert abs(metal_first / metal_shift - 1) < 0.1  # second order in sheet ratio

# Nonlinear interface: the mirror cut survives, superposition does not
thermal = constants.k * TEMPERATURE / constants.e
drive = 0.5 * I_TOTAL * R_UNIT / thermal
r_diode = {}
for polarity in (1, -1):
    full = diode_edge(polarity, L / LT, drive, drive)
    cut = diode_edge(polarity, L / (2 * LT), drive, 0.0)
    summed = (diode_edge(polarity, L / LT, drive, 0.0)
              + diode_edge(polarity, L / LT, 0.0, drive))
    assert np.isclose(full, cut, rtol=1e-5)
    assert abs(summed / full - 1) > 5e-3
    r_diode[polarity] = full * thermal / I_TOTAL
    if polarity == 1:
        superposition_error = summed / full - 1

# Warm operation: Rs raised, rho_c kept
rs_warm = RS * (1 + RS_RISE)
lt_warm = np.sqrt(RHO_C / rs_warm)
r_warm = rs_warm * lt_warm / (2 * W) / np.tanh(L / (2 * lt_warm))


def percent(value):
    return 100 * (value / two_edge(L) - 1)


print("INPUTS (rough typical values)")
print(f"specific contact resistance = {RHO_C*1e4:.1e} ohm cm2")
print(f"sheet resistance under contact = {RS:.0f} ohm/sq")
print(f"contact length = {L*1e9:.0f} nm")
print(f"contact width = {W*1e6:.0f} um")
print(f"total current = {I_TOTAL*1e3:.0f} mA")
print("RESULTS")
print(f"transfer length LT = {LT*1e9:.1f} nm")
print(f"L/LT = {L/LT:.3f}")
print(f"Rs*LT/W = {R_UNIT:.3f} ohm")
print(f"coth(L/2LT) = {1/tanh_half:.4f}")
print(f"coth(L/LT) = {1/np.tanh(L/LT):.4f}")
print(f"R2, fed from both edges = {two_edge(L):.3f} ohm")
print(f"R2 from resistor ladder = {v_ladder[0]/I_TOTAL:.3f} ohm")
print(f"R1(L/2), one half-length contact = {one_edge(L/2):.3f} ohm")
print(f"R1(L), fed from one edge = {one_edge(L):.3f} ohm")
print(f"end resistance Re = {end_resistance(L):.3f} ohm")
print(f"R2/R1(L) = {two_edge(L)/one_edge(L):.4f}")
print(f"two full-length contacts in parallel = {one_edge(L)/2:.3f} ohm")
print(f"error of that reading = {percent(one_edge(L)/2):.1f} %")
print(f"edge voltage = {profile[0]*1e3:.3f} mV")
print(f"middle voltage = {profile[1000]*1e3:.3f} mV")
print(f"effective length, both edges = {2*LT*tanh_half*1e9:.1f} nm")
print(f"effective length, one edge = {LT*np.tanh(L/LT)*1e9:.1f} nm")
print(f"short contact L/LT = {short/LT:.1f}: sheet terms / (Rs L/W)")
print(f"  both edges = {term_two:.5f}, one edge = {term_one:.5f}")
print(f"UNEQUAL FEED, left share = {share:.2f}")
print(f"zero-current plane at x = {null_plane*1e9:.2f} nm")
print(f"zero-current plane from ladder = {null_ladder*1e9:.2f} nm")
print(f"dissipation / I^2 = {loss:.3f} ohm")
print("NEGLECTED EFFECTS (change of R2)")
print(f"silicon depth = {DEPTH*1e9:.0f} nm")
print(f"R2 with finite depth = {r_2d:.3f} ohm ({percent(r_2d):+.1f} %)")
print(f"same on grid twice as coarse = {r_2d_coarse:.3f} ohm")
print(f"silicide sheet resistance = {R_SILICIDE:.0f} ohm/sq")
print(f"R2 with silicide = {r_metal:.3f} ohm ({percent(r_metal):+.1f} %)")
print(f"silicide shift, ladder = {metal_shift:.4f} ohm")
print(f"silicide shift, first order = {metal_first:.4f} ohm")
print(f"kT/q at {TEMPERATURE:.0f} K = {thermal*1e3:.2f} mV")
print(f"R2 diode law, forward = {r_diode[1]:.3f} ohm"
      f" ({percent(r_diode[1]):+.1f} %)")
print(f"R2 diode law, reverse = {r_diode[-1]:.3f} ohm"
      f" ({percent(r_diode[-1]):+.1f} %)")
print(f"superposition error, forward diode = {100*superposition_error:+.1f} %")
print(f"assumed warm rise of Rs = {100*RS_RISE:.0f} %")
print(f"R2 warm = {r_warm:.3f} ohm ({percent(r_warm):+.1f} %)")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
specific contact resistance = 1.0e-08 ohm cm2
sheet resistance under contact = 100 ohm/sq
contact length = 200 nm
contact width = 1 um
total current = 1 mA
RESULTS
transfer length LT = 100.0 nm
L/LT = 2.000
Rs*LT/W = 10.000 ohm
coth(L/2LT) = 1.3130
coth(L/LT) = 1.0373
R2, fed from both edges = 6.565 ohm
R2 from resistor ladder = 6.565 ohm
R1(L/2), one half-length contact = 13.130 ohm
R1(L), fed from one edge = 10.373 ohm
end resistance Re = 2.757 ohm
R2/R1(L) = 0.6329
two full-length contacts in parallel = 5.187 ohm
error of that reading = -21.0 %
edge voltage = 6.565 mV
middle voltage = 4.255 mV
effective length, both edges = 152.3 nm
effective length, one edge = 96.4 nm
short contact L/LT = 0.2: sheet terms / (Rs L/W)
  both edges = 0.08328, one edge = 0.33245
UNEQUAL FEED, left share = 0.60
zero-current plane at x = 115.35 nm
zero-current plane from ladder = 115.35 nm
dissipation / I^2 = 6.717 ohm
NEGLECTED EFFECTS (change of R2)
silicon depth = 50 nm
R2 with finite depth = 6.954 ohm (+5.9 %)
same on grid twice as coarse = 6.955 ohm
silicide sheet resistance = 10 ohm/sq
R2 with silicide = 6.749 ohm (+2.8 %)
silicide shift, ladder = 0.1839 ohm
silicide shift, first order = 0.1851 ohm
kT/q at 300 K = 25.85 mV
R2 diode law, forward = 6.109 ohm (-7.0 %)
R2 diode law, reverse = 7.150 ohm (+8.9 %)
superposition error, forward diode = +2.8 %
assumed warm rise of Rs = 10 %
R2 warm = 6.712 ohm (+2.2 %)
done: every assertion held
```
